**Impact width and shift for a frequency perturbation C/R^p**

For $p>3$, straight paths and phase-changing collisions, the shift $d$ and half-width $w$ obey $d/w=\mathrm{sgn}(C)\tan(\pi/(p-1))$. Here $C$ is the upper-minus-lower interaction coefficient, and $b_W$ is the impact parameter at which the collision phase has magnitude one. The program asserts the phase formula against path integration, and the complex cross section against quadrature over impact parameter for $p=4,5,6,8,12$, with both signs of $C$ at $p=6$. For $p=6$ it also asserts that the long-time slope of the one-perturber volume integral agrees with the impact formula within 0.5%; incomplete collisions are included there for $b>0.45\,b_W$, while closer passages are counted as complete, with their phase factors averaged to zero. Further assertions cover the Lorentzian peak and half-height points, the Maxwell average over speeds, and the finite width and logarithmically growing shift integral at $p=3$. In the van der Waals example, which describes the whole gas by a single Lorentzian with collision rates averaged over relative speed, the output gives a full width of 372.9 MHz and a shift of −135.5 MHz, a ratio of 2.753 in magnitude. Impact parameters beyond $b_W$ supply 10% of the width and 73% of the shift.

## Numerical verification

```python
"""Lindholm-Foley impact broadening for a frequency perturbation C/R^p.

Result under test (p > 3, straight paths, hbar = 1):
  sigma_r - i*sigma_i = 2*pi * integral b*(1-exp(i*eta(b))) db
  eta(b) = alpha*C/(v*b^(p-1)), alpha = sqrt(pi)*Gamma((p-1)/2)/Gamma(p/2)
  half-width w = n*v*sigma_r, shift d = n*v*sigma_i,
  d/w = sign(C)*tan(pi/(p-1)); for p = 6, full width/|shift| = 2.75.
Symbols: C signed difference coefficient, v relative speed, b impact
parameter, n perturber density, b_W Weisskopf radius with |eta(b_W)| = 1.
All quantities are in Hartree atomic units unless a label says otherwise.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad, simpson
from scipy.special import gamma


def alpha_formula(p):
    return np.sqrt(np.pi) * gamma((p - 1) / 2) / gamma(p / 2)


def weisskopf_formula(p, C, v):
    return (alpha_formula(p) * abs(C) / v) ** (1 / (p - 1))


def sigma_formula(p, C, v):
    """Closed forms of (sigma_r, sigma_i)."""
    size = np.pi * weisskopf_formula(p, C, v)**2 * gamma((p - 3) / (p - 1))
    angle = np.pi / (p - 1)
    return size * np.cos(angle), np.sign(C) * size * np.sin(angle)


def phase_on_path(p, C, v, b):
    """Time integral of C/R^p, with time measured in units of b/v."""
    def rate(u):
        return (b / v) * C / (b * np.sqrt(1 + u * u))**p
    return 2 * quad(rate, 0, np.inf, epsabs=0, epsrel=1e-10)[0]


def sigma_direct(p, C, v, b_low=None, reach=1e6, points=400001):
    """Impact-parameter quadrature of (sigma_r, sigma_i).

    Without b_low, the inner disk where |eta| > 1000 is counted with
    exp(i*eta) averaged to zero (relative error of order 1e-4).
    """
    strength = phase_on_path(p, C, v, 1.0)
    unit = abs(strength)**(1 / (p - 1))
    disk = 0.0
    if b_low is None:
        b_low = (abs(strength) / 1000)**(1 / (p - 1))
        disk = np.pi * b_low**2
    log_b = np.linspace(np.log(b_low), np.log(reach * unit), points)
    b = np.exp(log_b)
    eta = strength / b**(p - 1)
    weight = 2 * np.pi * b * b
    real = simpson(weight * 2 * np.sin(eta / 2)**2, x=log_b)
    imag = simpson(weight * np.sin(eta), x=log_b)
    return disk + real, imag


# Phase along a straight path, at scattered parameters
for p, C, v, b in [(3, 1.3, 0.4, 0.7), (4, -2.0, 0.9, 1.6),
                   (6, 5.0, 0.2, 2.3), (12, -0.8, 1.7, 1.1)]:
    expected = alpha_formula(p) * C / (v * b**(p - 1))
    assert abs(phase_on_path(p, C, v, b) / expected - 1) < 1e-7

# Cross sections and their ratio for several powers and both signs
print("shift/half-width: quadrature over b, and tan(pi/(p-1))")
for p, C in [(4, 2.5), (5, -2.5), (6, 2.5), (6, -2.5), (8, 2.5), (12, -2.5)]:
    direct = sigma_direct(p, C, 0.4)
    closed = sigma_formula(p, C, 0.4)
    assert abs(direct[0] / closed[0] - 1) < 1e-3
    assert abs(direct[1] / closed[1] - 1) < 1e-3
    ratio = direct[1] / direct[0]
    tangent = np.tan(np.pi / (p - 1))
    assert abs(ratio - np.sign(C) * tangent) < 2e-3 * tangent
    print(f"  p = {p:2d}, C = {C:+.1f}: {ratio:+.4f}, {tangent:.4f}")

# Limiting case p = 3: finite width, logarithmically divergent shift
near = sigma_direct(3, 1.0, 1.0, reach=1e3)
far = sigma_direct(3, 1.0, 1.0, reach=1e4)
growth = far[1] - near[1]
assert abs(far[0] / np.pi**2 - 1) < 1e-3
assert abs(growth / (4 * np.pi * np.log(10)) - 1) < 1e-3
print(f"p = 3, C = v = 1: sigma_r = {far[0]:.4f} a0^2")
print(f"p = 3: sigma_i gained per decade of cutoff = {growth:.4f} a0^2")


# Long-time slope of the one-perturber volume integral g, for p = 6,
# in units b_W = v = 1; incomplete collisions are included for b > b_min.
def volume_integral(path_length, b_min=0.45, b_max=15.0, margin=15.0):
    nodes, weights = np.polynomial.legendre.leggauss(300)
    half_range = 0.5 * np.log(b_max / b_min)
    b_nodes = b_min * np.exp(half_range * (nodes + 1))
    steps = int(round((path_length + 2 * margin) / 0.005))
    start = np.linspace(-path_length - margin, margin, steps + 1)
    dx = start[1] - start[0]
    strength = 1 / phase_on_path(6, 1.0, 1.0, 1.0)

    def primitive(x, b):
        r2 = x * x + b * b
        return (x / (4 * b**2 * r2**2) + 3 * x / (8 * b**4 * r2)
                + 3 * np.arctan(x / b) / (8 * b**5))

    total = 0j
    for b, weight in zip(b_nodes, weights):
        phase = strength * (primitive(start + path_length, b)
                            - primitive(start, b))
        loss = 1 - np.exp(1j * phase)
        line = dx * (loss.sum() - 0.5 * (loss[0] + loss[-1]))
        total += weight * half_range * 2 * np.pi * b * b * line
    # Inner cylinder: the phase factor of a complete passage averages out
    return total + np.pi * b_min**2 * path_length


slope = (volume_integral(30.0) - volume_integral(20.0)) / 10.0
limit = np.pi * gamma(0.6) * np.exp(-1j * np.pi / 5)
assert abs(slope.real / limit.real - 1) < 5e-3
assert abs(slope.imag / limit.imag - 1) < 5e-3
print("Long-time slope of g for p = 6, in units v*b_W^2:")
print(f"  volume integral: {slope.real:.3f} {slope.imag:+.3f} i")
print(f"  impact formula:  {limit.real:.3f} {limit.imag:+.3f} i")

# Worked van der Waals example
p, C6, mass, kT, density = 6, -300.0, 50000.0, 0.0015, 1e-7
speed = np.sqrt(8 * kT / (np.pi * mass))
b_W = weisskopf_formula(p, C6, speed)
assert abs(abs(phase_on_path(p, C6, speed, b_W)) - 1) < 1e-7
sigma_r, sigma_i = sigma_formula(p, C6, speed)
direct_r, direct_i = sigma_direct(p, C6, speed)
assert abs(direct_r / sigma_r - 1) < 1e-3
assert abs(direct_i / sigma_i - 1) < 1e-3
half_width = density * speed * sigma_r
shift = density * speed * sigma_i

# Line shape: transform the correlation function with quadrature rates
tau = np.linspace(0, 30 / half_width, 60001)
decay = density * speed * (direct_r - 1j * direct_i)
correlation = np.exp(-decay * tau)


def spectrum(detuning):
    integrand = (np.exp(-1j * detuning * tau) * correlation).real
    return simpson(integrand, x=tau) / np.pi


peak = spectrum(shift)
for side in (-1, 1):
    assert spectrum(shift + side * 0.1 * half_width) < peak
    half = spectrum(shift + side * half_width) / peak
    assert abs(half - 0.5) < 2e-3

# Shares of width and shift from impact parameters beyond b_W
outer_r, outer_i = sigma_direct(p, C6, speed, b_low=b_W)
width_share, shift_share = outer_r / direct_r, outer_i / direct_i
assert width_share < 0.5 < shift_share

# Maxwell average of the collision rates over relative speed
thermal = np.sqrt(2 * kT / mass)
power = (p - 3) / (p - 1)
mean_power = thermal**power * gamma((3 + power) / 2) / gamma(1.5)
factor = mean_power / speed**power
width_avg, shift_avg = factor * half_width, factor * shift
u = np.linspace(0, 6, 61)
rates = np.zeros((61, 2))
for k in range(1, 61):
    v_k = u[k] * thermal
    chance = 4 / np.sqrt(np.pi) * u[k]**2 * np.exp(-u[k]**2)
    pair = np.array(sigma_direct(p, C6, v_k, reach=1e4, points=100001))
    rates[k] = chance * density * v_k * pair
numeric_avg = simpson(rates, x=u, axis=0)
assert abs(numeric_avg[0] / width_avg - 1) < 2e-3
assert abs(numeric_avg[1] / shift_avg - 1) < 2e-3

duration_test = half_width * b_W / speed
crowding_test = density * b_W**3
bending_test = abs(C6) / b_W**6 / kT
assert max(duration_test, crowding_test, bending_test) < 0.02
full_to_shift = 2 * numeric_avg[0] / abs(numeric_avg[1])
assert abs(full_to_shift - 2 / np.tan(np.pi / 5)) < 5e-3

to_MHz = physical_constants["hartree-hertz relationship"][0] / 1e6
print("Worked example, p = 6")
print(f"C_6 = {C6:.0f} Eh a0^6")
print(f"reduced mass = {mass:.0f} m_e")
print(f"kT = {kT:.4f} Eh")
print(f"density n = {density:.1e} a0^-3")
print(f"alpha_6 = {alpha_formula(6):.5f}")
print(f"Gamma(3/5) = {gamma(0.6):.5f}")
print(f"mean relative speed = {speed:.4e} a.u.")
print(f"Weisskopf radius b_W = {b_W:.3f} a0")
print(f"sigma_r = {sigma_r:.1f} a0^2")
print(f"sigma_i = {sigma_i:.1f} a0^2")
print(f"half-width w at mean speed = {half_width:.4e} Eh")
print(f"shift d at mean speed = {shift:.4e} Eh")
print(f"Maxwell average / value at mean speed = {factor:.4f}")
print(f"averaged half-width = {width_avg:.4e} Eh")
print(f"averaged shift = {shift_avg:.4e} Eh")
print(f"averaged full width = {2 * width_avg:.4e} Eh")
print(f"averaged full width, frequency = {2 * width_avg * to_MHz:.1f} MHz")
print(f"averaged shift, frequency = {shift_avg * to_MHz:.1f} MHz")
print(f"full width/|shift|, numerical average = {full_to_shift:.3f}")
print(f"2/tan(pi/5) = {2 / np.tan(np.pi / 5):.4f}")
print(f"share of width from b > b_W = {width_share:.3f}")
print(f"share of shift from b > b_W = {shift_share:.3f}")
print(f"w*b_W/v = {duration_test:.2e}")
print(f"n*b_W^3 = {crowding_test:.2e}")
print(f"|C_6|/(b_W^6 kT) = {bending_test:.2e}")
print("success")
```

It prints:

```
shift/half-width: quadrature over b, and tan(pi/(p-1))
  p =  4, C = +2.5: +1.7321, 1.7321
  p =  5, C = -2.5: -1.0000, 1.0000
  p =  6, C = +2.5: +0.7265, 0.7265
  p =  6, C = -2.5: -0.7265, 0.7265
  p =  8, C = +2.5: +0.4816, 0.4816
  p = 12, C = -2.5: -0.2936, 0.2936
p = 3, C = v = 1: sigma_r = 9.8696 a0^2
p = 3: sigma_i gained per decade of cutoff = 28.9351 a0^2
Long-time slope of g for p = 6, in units v*b_W^2:
  volume integral: 3.788 -2.753 i
  impact formula:  3.785 -2.750 i
Worked example, p = 6
C_6 = -300 Eh a0^6
reduced mass = 50000 m_e
kT = 0.0015 Eh
density n = 1.0e-07 a0^-3
alpha_6 = 1.17810
Gamma(3/5) = 1.48919
mean relative speed = 2.7640e-04 a.u.
Weisskopf radius b_W = 16.648 a0
sigma_r = 1049.0 a0^2
sigma_i = -762.1 a0^2
half-width w at mean speed = 2.8993e-08 Eh
shift d at mean speed = -2.1065e-08 Eh
Maxwell average / value at mean speed = 0.9775
averaged half-width = 2.8341e-08 Eh
averaged shift = -2.0591e-08 Eh
averaged full width = 5.6681e-08 Eh
averaged full width, frequency = 372.9 MHz
averaged shift, frequency = -135.5 MHz
full width/|shift|, numerical average = 2.753
2/tan(pi/5) = 2.7528
share of width from b > b_W = 0.100
share of shift from b > b_W = 0.733
w*b_W/v = 1.75e-03
n*b_W^3 = 4.61e-04
|C_6|/(b_W^6 kT) = 9.40e-03
success
```
